# GMRES stagnation and the breakdown of full-history Anderson mixing: test program

```python
"""GMRES stagnation on a cyclic shift and breakdown of Anderson mixing.
Both methods are run from their definitions: GMRES as a least-squares problem
on the Krylov matrix, Anderson in exact rational arithmetic with the most
general (symbolic) minimiser. Results are compared with the derived formulas:
stagnation, repeated iterate, rank, DIIS determinant, window escape,
near-stagnation conditioning, and a two-mode dielectric model."""
import numpy as np
import sympy as sp
from math import comb

R = sp.Rational
def fl(M): return np.array(M.tolist(), dtype=float)
def show(label, v): print(label, np.array2string(np.ravel(np.array(v, float)), precision=6, suppress_small=True, max_line_width=200))
def shift(n): return sp.Matrix(n, n, lambda i, j: 1 if i == (j + 1) % n else 0)

def gmres(A, b):
    """x_k minimising |b-Ax| over the Krylov space, k=0..n (x0=0)."""
    xs, cols = [np.zeros(len(b))], [b]
    for k in range(len(b)):
        K = np.array(cols).T
        xs.append(K @ np.linalg.lstsq(A @ K, b, rcond=None)[0])
        cols.append(A @ cols[-1])
    return xs, np.array([np.linalg.norm(b - A @ x) for x in xs])

def anderson_exact(A, b, beta, steps, m=None):
    """Exact Anderson; gamma = min-norm solution + arbitrary null vector."""
    xs, fs, dFs = [sp.zeros(len(b), 1), beta * b], [b], {}
    for k in range(1, steps):
        fs.append(b - A * xs[k])
        lo = 0 if m is None else max(0, k - m)
        dF = sp.Matrix.hstack(*[fs[i + 1] - fs[i] for i in range(lo, k)])
        dX = sp.Matrix.hstack(*[xs[i + 1] - xs[i] for i in range(lo, k)])
        gam = dF.pinv() * fs[k]
        for i, v in enumerate(dF.nullspace()):
            gam = gam + sp.Symbol(f"s{i}") * v
        new = (xs[k] + beta * fs[k] - (dX + beta * dF) * gam).expand()
        assert not new.free_symbols      # independent of the minimiser chosen
        xs.append(new); dFs[k] = dF
    return xs, fs, dFs

def anderson_float(A, b, beta, steps, rcond):
    xs, fs = [0 * b, beta * b], [b]
    for k in range(1, steps):
        fs.append(b - A @ xs[k])
        dF, dX = np.diff(fs, axis=0).T, np.diff(xs, axis=0).T
        gam = np.linalg.lstsq(dF, fs[k], rcond=rcond)[0]
        xs.append(xs[k] + beta * fs[k] - (dX + beta * dF) @ gam)
    return xs, fs

def bordered(fs):
    k = len(fs)
    B = sp.Matrix(k, k, lambda i, j: fs[i].dot(fs[j]))
    return B, B.row_join(sp.ones(k, 1)).col_join(sp.ones(1, k).row_join(sp.zeros(1, 1)))

# claims (a)-(d) for several sizes and mixing parameters
for nn in (2, 3, 5):
    Sn, e = shift(nn), sp.eye(nn)[:, 0]
    xg, rg = gmres(fl(Sn), fl(e).ravel())
    assert np.allclose(rg[:nn], 1, atol=1e-13) and rg[nn] < 1e-13
    for bb in (R(1, 3), R(1), R(-2, 7)):
        xs, fs, dFs = anderson_exact(Sn, e, bb, 6)
        assert all(x == bb * e for x in xs[1:]) and all(d.rank() == 1 for d in dFs.values())
        assert bordered(fs[:2])[1].det() == -bb**2 and bordered(fs[:3])[1].det() == 0

n, beta = 6, R(1, 2); bf = float(beta)
S, e1 = shift(n), sp.eye(n)[:, 0]; Sf, e1f = fl(S), fl(e1).ravel()
print("(i) A=S, n=6, beta=0.5, b=e1; x,f in electrons, A dimensionless")
xg, rg = gmres(Sf, e1f)
assert np.allclose(rg, [1] * n + [0], atol=1e-13) and np.allclose(xg[n], np.eye(n)[-1])
show("GMRES |r_k| k=0..6 (e):", rg); show("GMRES x_6 (e):", xg[n])
x, plain = np.zeros(n), []
for k in range(n):
    plain.append(np.linalg.norm(e1f - Sf @ x)); x = x + bf * (e1f - Sf @ x)
    assert abs(plain[k]**2 - sum(comb(k, j)**2 * bf**(2 * j) for j in range(k + 1))) < 1e-12
rho = max(abs(np.linalg.eigvals(np.eye(n) - bf * Sf))); assert abs(rho - (1 + bf)) < 1e-12
show("plain mixing |f_k| k=0..5 (e):", plain); print(f"spectral radius I-beta S: {rho:.6f}")
xs, fs, dFs = anderson_exact(S, e1, beta, 9)
assert all(x == beta * e1 for x in xs[1:])
show("Anderson x_1=...=x_9 (e):", xs[9]); show("f_1 (e):", fs[1])
print(f"|f_1| (e): {float(fs[1].norm()):.6f}; gamma at k=1: {(dFs[1].pinv()*fs[1])[0]}")
print("rank dF_k, k=1..8:", [dFs[k].rank() for k in range(1, 9)])
show("singular values dF_2 (e):", np.linalg.svd(fl(dFs[2]), compute_uv=False))
show("B at k=2, row by row (e^2):", bordered(fs[:3])[0])
print("bordered det k=1, k=2:", bordered(fs[:2])[1].det(), bordered(fs[:3])[1].det())
for m in (1, 3, 2):
    xw = anderson_exact(S, e1, beta, m + 2, m)[0]
    assert all(x == xw[1] for x in xw[1:m + 2])
    assert xw[m + 2] == 2 * beta * e1 - beta**2 * sp.eye(n)[:, 1]
show("window m=2: x_1=x_2=x_3, x_4 (e):", xw[4])
Q = np.linalg.qr(np.random.default_rng(1).normal(size=(n, n)))[0]
xr, fr = anderson_float(Q @ Sf @ Q.T, Q @ e1f, bf, 9, 1e-10)
drift = max(np.linalg.norm(x - xr[1]) for x in xr[1:]); assert drift < 1e-13
print(f"rotated float copy, max |x_k-x_1| (e): {drift:.0e}")
A2 = S + e1 * e1.T                        # stagnation starts at step 2
r2 = gmres(fl(A2), e1f)[1]; x2, _, d2 = anderson_exact(A2, e1, beta, 6)
assert np.allclose(r2[1:n]**2, 0.5) and r2[n] < 1e-12
assert x2[2] != x2[1] and all(x == x2[2] for x in x2[2:]) and d2[3].rank() == 2
show("A=S+e1e1^T GMRES |r_k| (e):", r2); show("  Anderson x_2=x_3=... (e):", x2[2])

print("(ii) A=S+delta I, delta=0.1, n=6, beta=0.5")
for delta in (R(1, 10000), R(-1, 5), R(1, 10)):
    d = float(delta); A = S + delta * sp.eye(n)
    sv = np.linalg.svd(fl(anderson_exact(A, e1, beta, 3)[2][2]), compute_uv=False)
    prod = abs(d) / (1 + d * d) * bf**2 * np.sqrt(1 + d**2 + d**4)
    assert abs(sv[0] * sv[1] / prod - 1) < 1e-10
    if abs(d) < 1e-3:                     # correction is O(delta^2)
        assert abs(d * sv[0] / sv[1] - 1) < 1e-6
        print(f"delta=1e-4: cond dF_2 = {sv[0]/sv[1]:.4f}")
Af = fl(A); xg, rg = gmres(Af, e1f); xs, fs, dFs = anderson_exact(A, e1, beta, n + 1)
Sig = np.cumsum(d**(2.0 * np.arange(n)))
assert np.allclose(rg[:n]**2, 1 / Sig, atol=1e-13) and rg[n] < 1e-12
for k in range(n + 1):
    assert np.allclose(fl(xs[k + 1]).ravel(), xg[k] + bf * (e1f - Af @ xg[k]), atol=1e-12)
for k in range(1, n):
    gap = np.linalg.norm(Af @ (xg[k] - xg[k - 1]))
    assert abs(gap - d**k / np.sqrt(Sig[k - 1] * Sig[k])) < 1e-13
assert A * xs[n + 1] == e1
conds = [np.linalg.cond(fl(dFs[k])) for k in range(2, n + 1)]
bounds = [bf / ((1 + bf * (1 + d)) * d**(k - 1)) for k in range(2, n + 1)]
assert all(c >= b for c, b in zip(conds, bounds))
print("GMRES |r_k| k=0..5 (e):", " ".join(f"{r:.10f}" for r in rg[:n]))
print(f"t={d/(1+d*d):.6f}; sigma(dF_2) (e): {sv[0]:.6f} {sv[1]:.6f}; product (e^2): {prod:.6f}")
print("|df_k| k=0..5 (e):", " ".join(f"{float(dFs[n][:, k].norm()):.4e}" for k in range(n)))
print("cond dF_k k=2..6:", " ".join(f"{c:.4g}" for c in conds))
print("lower bound     :", " ".join(f"{b:.4g}" for b in bounds))
print("x_7 = x* (e):", " ".join(f"{float(v):.7f}" for v in xs[n + 1]))
res = np.linalg.norm(e1f - Af @ anderson_float(Af, e1f, bf, n + 1, None)[0][n + 1])
assert res < 1e-8                         # rounding times cond ~ 1e-16*1e5
print(f"float Anderson |f_7| (e): {res:.0e}")

print("(iii) chi0=-diag(9,1) 1/Ha, K=[[1,0.9],[0.9,1]] Ha, f0=(0.01,-0.02) e, beta=0.1")
M, K = sp.diag(9, 1), sp.Matrix([[1, R(9, 10)], [R(9, 10), 1]])
eps, f0, b3 = sp.eye(2) + M * K, sp.Matrix([R(1, 100), R(-1, 50)]), R(1, 10)
ef, ff = fl(eps), fl(f0).ravel(); root = np.sqrt(fl(M))
lam = np.linalg.eigvalsh(np.eye(2) + root @ fl(K) @ root)
assert np.allclose(np.sort(np.linalg.eigvals(ef).real), lam, atol=1e-12) and lam[0] > 0
assert f0.dot(eps * f0) == 0
xs, fs, dFs = anderson_exact(eps, f0, b3, 6); xg, rg = gmres(ef, ff)
assert all(x == b3 * f0 for x in xs[1:]) and dFs[2].rank() == 1
assert abs(rg[1] - rg[0]) < 1e-15 and rg[2] < 1e-15
x, norms = np.zeros(2), []
while not norms or norms[-1] > 1e-8 * norms[0]:
    f = ff - ef @ x; norms.append(np.linalg.norm(f)); x = x + 0.1 * f
rate = max(abs(1 - 0.1 * lam)); assert abs(norms[50] / norms[49] - rate) < 1e-9
show("eps row by row:", eps); show("eigenvalues of eps:", lam)
show("eigenvalues of symmetric part:", np.linalg.eigvalsh((ef + ef.T) / 2))
show("eps f0 (e):", eps * f0); print("f0.eps.f0 (e^2):", f0.dot(eps * f0))
show("GMRES |r_0|,|r_1|,|r_2| (e):", rg); show("x* (e):", xg[2])
show("Anderson x_1=x_2=... (e):", xs[6]); show("f_1 (e):", fs[1])
print(f"|f_1| (e): {float(fs[1].norm()):.6f}; beta_max=2/lambda_max: {2/lam[1]:.6f}")
print(f"plain mixing rate: {rate:.6f}; steps to 1e-8 relative: {len(norms)-1}")
print("ALL CHECKS PASSED")
```

Output:

```
(i) A=S, n=6, beta=0.5, b=e1; x,f in electrons, A dimensionless
GMRES |r_k| k=0..6 (e): [1. 1. 1. 1. 1. 1. 0.]
GMRES x_6 (e): [0. 0. 0. 0. 0. 1.]
plain mixing |f_k| k=0..5 (e): [1.       1.118034 1.436141 1.956559 2.739326 3.89373 ]
spectral radius I-beta S: 1.500000
Anderson x_1=...=x_9 (e): [0.5 0.  0.  0.  0.  0. ]
f_1 (e): [ 1.  -0.5  0.   0.   0.   0. ]
|f_1| (e): 1.118034; gamma at k=1: 1
rank dF_k, k=1..8: [1, 1, 1, 1, 1, 1, 1, 1]
singular values dF_2 (e): [0.5 0. ]
B at k=2, row by row (e^2): [1.   1.   1.   1.   1.25 1.25 1.   1.25 1.25]
bordered det k=1, k=2: -1/4 0
window m=2: x_1=x_2=x_3, x_4 (e): [ 1.   -0.25  0.    0.    0.    0.  ]
rotated float copy, max |x_k-x_1| (e): 1e-15
A=S+e1e1^T GMRES |r_k| (e): [1.       0.707107 0.707107 0.707107 0.707107 0.707107 0.      ]
  Anderson x_2=x_3=... (e): [ 0.75 -0.25  0.    0.    0.    0.  ]
(ii) A=S+delta I, delta=0.1, n=6, beta=0.5
delta=1e-4: cond dF_2 = 10000.0005
GMRES |r_k| k=0..5 (e): 1.0000000000 0.9950371902 0.9949879346 0.9949874421 0.9949874372 0.9949874371
t=0.099010; sigma(dF_2) (e): 0.510495 0.048731; product (e^2): 0.024877
|df_k| k=0..5 (e): 5.0249e-01 1.0237e-01 1.0624e-02 1.0628e-03 1.0628e-04 1.0628e-05
cond dF_k k=2..6: 10.48 105.1 1051 1.051e+04 1.056e+05
lower bound     : 3.226 32.26 322.6 3226 3.226e+04
x_7 = x* (e): -0.0000100 0.0001000 -0.0010000 0.0100000 -0.1000001 1.0000010
float Anderson |f_7| (e): 6e-12
(iii) chi0=-diag(9,1) 1/Ha, K=[[1,0.9],[0.9,1]] Ha, f0=(0.01,-0.02) e, beta=0.1
eps row by row: [10.   8.1  0.9  2. ]
eigenvalues of eps: [ 1.174029 10.825971]
eigenvalues of symmetric part: [-0.020797 12.020797]
eps f0 (e): [-0.062 -0.031]
f0.eps.f0 (e^2): 0
GMRES |r_0|,|r_1|,|r_2| (e): [0.022361 0.022361 0.      ]
x* (e): [ 0.014319 -0.016444]
Anderson x_1=x_2=... (e): [ 0.001 -0.002]
f_1 (e): [ 0.0162 -0.0169]
|f_1| (e): 0.023410; beta_max=2/lambda_max: 0.184741
plain mixing rate: 0.882597; steps to 1e-8 relative: 149
ALL CHECKS PASSED
```
